Question: How can I tell a symmetry point from a symmetry line or plane?

I can list the operations that leave a wave vector unchanged up to a reciprocal lattice vector, but I don't see how to read from that list whether I am at a symmetry point, on a symmetry line or on a symmetry plane. For the fcc lattice I find the same four operations at K as halfway between Γ and K. Is K a symmetry point at all? What about W, or L in zinc blende? In the end I need P and N of bcc iron. Is there a test that uses just the matrices, and does the magnetisation of the iron change the outcome?

Answer

Average the traces of the 3×3 matrices on your list. The average is 0 at a symmetry point, 1 on a line, 2 on a plane and 3 at a general wave vector. The nine problems below prove this and apply it.

Conventions

The crystal is infinite and periodic in three dimensions. Its space group consists of operations r → Rr + τ, and the orthogonal matrices R form the point group G₀, the crystal class. E is the identity and I = −E the inversion. Write k ≡ k′ when k − k′ is a reciprocal lattice vector g.

Suppose ψ(r + t) = exp(ik·t)ψ(r) for every lattice translation t. Under the same translation the transformed function ψ(R⁻¹(r − τ)) acquires the factor exp(ik·R⁻¹t) = exp(iRk·t). Its wave vector is Rk whatever τ is, so the fractional translations of screw axes and glide planes drop out. The little co-group of k is

G(k) = {R in G₀ : Rk ≡ k}.

It is a subgroup because each R maps the reciprocal lattice onto itself, and |G(k)| denotes its order. Call k₀ a symmetry point if every other k in some neighbourhood of it has a smaller little co-group. Time reversal is left out until Problem 7.

For cubic lattices, k = (x, y, z) is given in units of 2π/a, where a is the edge of the conventional cube. An operation is written as the image of (x, y, z). The full cubic group Oh consists of the 48 permutations of the coordinates with arbitrary signs. The trace of such an operation is the sum of the signs of the coordinates that stay in their slots, so (y, x, −z) has trace −1. The subgroup Td consists of the 24 operations with an even number of minus signs.

Problem 1. Which operations survive a small step?

Find G(k₀ + q) for small q, and say how small q has to be.

Solution. Let g₁ be the length of the shortest non-zero reciprocal lattice vector. Let δ be the smallest value of |Rk₀ − k₀ − g| over all g and all R outside G(k₀), with δ = ∞ if there is no such R. Since G₀ is finite and the lattice is discrete, δ > 0. Put

ρ = ½ min(δ, g₁)   (1)

and take |q| < ρ. For any R,

R(k₀ + q) − (k₀ + q) = (Rk₀ − k₀) + (Rq − q).

Because R preserves lengths, |Rq − q| ≤ 2|q| < 2ρ.

If R is outside G(k₀), the first bracket on the right is at least δ away from every reciprocal lattice vector, and the second is too short to close the gap. If R is in G(k₀), the first bracket is a reciprocal lattice vector, so the sum is one precisely when the second bracket is one too. Being shorter than g₁, the second bracket then has to vanish. Hence

G(k₀ + q) = {R in G(k₀) : Rq = q}   for |q| < ρ.   (2)

A step shorter than ρ can remove operations but cannot add any.

Problem 2. Which steps keep the whole group?

Find the set of k near k₀ with G(k) = G(k₀), and express its dimension through traces.

Solution. By (2), k₀ + q keeps the whole group precisely when q lies in the fixed subspace

V = {q : Rq = q for all R in G(k₀)}.

Inside the ball of radius ρ the set is therefore k₀ + V. To find its dimension, average the matrices of G(k₀):

Π = (1/|G(k₀)|) Σ R.

Multiplying by an element R′ of the group reorders the sum, so R′Π = Π. Thus Πq lies in V for every q, and averaging over R′ gives Π² = Π. Conversely, Πq = q for every q in V. So Π is a projector onto V, with eigenvalue 1 on V and 0 on a complement. Its trace is the dimension of V:

d = dim V = (1/|G(k₀)|) Σ tr R.   (3)

There are four cases.

• d = 0: every small step loses an operation, and k₀ is a symmetry point.
• d = 1: k₀ lies on a symmetry line, along which the group stays the same.
• d = 2: k₀ lies on a symmetry plane. An orthogonal matrix that fixes a plane is E or the reflection in that plane, so the group has these two elements.
• d = 3: the group is {E}, and k₀ is a general wave vector.

A rotation through φ has trace 1 + 2 cos φ, and every improper operation is the negative of a rotation. The traces of E, a twofold rotation C2 and a threefold rotation C3 are thus 3, −1 and 0. Those of I, a mirror and a fourfold rotoreflection S4 are −3, 1 and −1.

Problem 3. What does V say about a band?

Let a band energy obey ε(k + g) = ε(k) and ε(Rk) = ε(k) for all R in G₀, and let it be differentiable at k₀. Show that its gradient there lies in V.

Solution. For R in G(k₀) we have k₀ + Rq ≡ R(k₀ + q), so ε(k₀ + Rq) = ε(k₀ + q). To first order in q this reads ∇ε·Rq = ∇ε·q for all q. Since R is orthogonal, it follows that R∇ε = ∇ε, and ∇ε(k₀) lies in V.

Such a band is stationary at a symmetry point. On a symmetry line its gradient points along the line or vanishes.

Problem 4. Which classes have symmetry points?

Find a sufficient condition for d = 0 that involves the inversion. Then decide which crystal classes have symmetry points at all.

Solution. The equation Iq = q forces q = 0, so d = 0 whenever I belongs to G(k₀). This happens when I is in G₀ and −k₀ ≡ k₀, that is, 2k₀ ≡ 0.

A class is called polar if all its operations fix a common non-zero vector p. Every G(k₀) is a subgroup of G₀ and so fixes p too. Then V contains p, and d ≥ 1 at every k₀: a polar class has no symmetry points. If the class is not polar, Γ = (0, 0, 0) has G(Γ) = G₀ and V = {0}. A space group therefore has symmetry points if and only if its class is not polar.

A group that fixes p consists of rotations about p and mirrors containing p. With the crystallographic restriction this gives the ten polar classes Cn and Cnv with n = 1, 2, 3, 4, 6, where C1v is the single-mirror class Cs. For C6v, for example, the traces of the six rotations add up to 3 + 2 + 0 − 1 + 0 + 2 = 6, and the six mirrors contribute another 6. So d = 12/12 = 1 even at Γ.

Problem 5. W and K of the fcc lattice

Classify W = (1, 1/2, 0) and K = (3/4, 3/4, 0) for the class Oh. Does the result for W depend on the class?

Solution. The reciprocal lattice of fcc consists of the integer triples whose entries are all even or all odd.

For RW − W to have integer entries, the entry ±1/2 must stay in the second slot. If its sign is plus, the second entry of the difference is 0, so all entries must be even and the image is (±1, 1/2, 0). This allows the four operations (±x, y, ±z), with traces 3, 1, 1, −1. If its sign is minus, all entries must be odd and the image is (0, −1/2, ±1). This allows the four operations (±z, −y, ±x), each with trace −1. The eight operations form the group D2d, and

d(W) = (3 + 1 + 1 − 1 − 4)/8 = 0.

W is a symmetry point.

Each entry of RK − K is 0, ±3/4 or −3/2, so RK ≡ K requires RK = K. This leaves (x, y, ±z) and (y, x, ±z), the group C2v, and

d(K) = (3 + 1 + 1 − 1)/4 = 1.

The projector sends (x, y, z) to ½(x + y, x + y, 0), so V is the [110] direction. K is not a symmetry point. It is the place where the line (s, s, 0) meets the zone boundary k·(1, 1, 1) = 3/2, and by (2) the line continues through K with its group unchanged.

The difference shows in the model band

f = cos πx cos πy + cos πy cos πz + cos πz cos πx,

which has the periodicity and symmetry required in Problem 3. Here ∂f/∂x = −π sin πx (cos πy + cos πz), and the other derivatives follow by cyclic permutation. All three vanish at W. At K the gradient is −½π(√2 − 1)(1, 1, 0) = −0.651 × (1, 1, 0), which is non-zero and lies in V.

The result for W does depend on the class. In Td the operations E, (−x, y, −z), (z, −y, −x) and (−z, −y, x) remain, and d = (3 − 1 − 1 − 1)/4 = 0 again. The class Th consists of the three cyclic permutations, the identity included, with arbitrary signs. There the four operations (±x, y, ±z) remain, so d = 1 and W lies on a line along [010].

Problem 6. L in zinc blende

Classify L = (1/2, 1/2, 1/2) of the fcc lattice, first for Oh and then for the zinc blende structure, whose class is Td.

Solution. RL − L has an entry −1 for each minus sign in R and an entry 0 for each plus sign. The entries have equal parity when all three signs agree. In Oh this gives the six permutations and their negatives, the group D3d. It contains I, so d = 0 by Problem 4.

In Td the operations with three minus signs are absent. The six permutations remain: E, two threefold rotations and three mirrors, forming C3v. Therefore

d(L) = (3 + 2·0 + 3·1)/6 = 1.

The projector sends (x, y, z) to ⅓(x + y + z)(1, 1, 1). In zinc blende L lies on the symmetry line (s, s, s).

Problem 7. Spin and time reversal

How does (3) change for a double group, and how does it change if time reversal is counted as a symmetry?

Solution. In the double group each R is represented by two elements that differ by a rotation through 2π. Both act on k through the same 3×3 matrix, and it is the trace of this matrix that enters (3). The sum and the order both double, so d is unchanged.

Time reversal conjugates the Bloch factor and sends k to −k. Combined with R it acts on k as −R. If time reversal is a symmetry, the matrices acting on k therefore form the group G₀ ∪ (−G₀). Problems 1 to 3 hold for any finite group of orthogonal matrices that preserves the reciprocal lattice, so they carry over to this group.

The enlarged group contains I, and every k₀ with 2k₀ ≡ 0 then has d = 0. This includes Γ of a polar class and L of zinc blende. The statements about them in Problems 4 and 6 thus refer to the space group without time reversal.

Problem 8. P and N of bcc iron

Take the space group of the atomic positions of bcc iron, number 229 (as listed by Sha 2006), whose class is Oh. Classify P = (1/2, 1/2, 1/2) and N = (1/2, 1/2, 0), and describe their surroundings.

Solution. The reciprocal lattice of bcc consists of the integer triples with an even sum.

RP − P has an entry −1 for each minus sign in R, so it is a reciprocal lattice vector when the number of minus signs is even. Hence G(P) = Td. Sort its elements by permutation. The identity permutation gives E and three twofold rotations. Each of the three exchanges of two coordinates gives two mirrors and two S4 operations. The two remaining permutations give eight threefold rotations. So

d(P) = (3 − 3 + 6 − 6 + 8·0)/24 = 0.

P is a symmetry point, although its group lacks the inversion.

For RN − N to have integer entries, the zero must stay in the third slot. For the sum to be even, the two halves must have the same sign. This leaves (x, y, ±z), (y, x, ±z), (−x, −y, ±z) and (−y, −x, ±z), the group D2h, with

d(N) = (3 + 1 + 1 − 1 − 1 − 3 + 1 − 1)/8 = 0.

N is a symmetry point too, as Problem 4 requires, since 2N = (1, 1, 0) ≡ 0.

For the radii in (1) we have g₁ = √2. An operation outside G(P) displaces P by an integer triple with an odd sum, so δ = 1. An operation outside G(N) either displaces N by such a triple or changes two of its entries by half-odd amounts. The second kind gives δ = 1/√2, attained by the image (1/2, 0, 1/2). In units of 2π/a, then, ρ = 0.500 at P and ρ = 0.354 at N. Within these radii, (2) gives the following.

• A step from P along [111] keeps the six permutations, C3v, with d = 1.
• A step from P along [001] keeps E, (y, x, z), (−x, −y, z) and (−y, −x, z), a group C2v with d = (3 + 1 − 1 + 1)/4 = 1. N lies on this axis at the distance 1/2 = ρ from P, so the whole open segment between P and N is one symmetry line.
• A step from P along [112] keeps E and the mirror (y, x, z), with d = (3 + 1)/2 = 2.
• A step from N along (1, 1, 0), (1, −1, 0) or (0, 0, 1) keeps E, one twofold rotation and two mirrors, with d = 1. Three symmetry lines cross at N.

Problem 9. P and N of magnetised iron

The compiled values for bcc iron include a spin moment of 2.13 μB per atom (Ekholm 2018) and a Curie temperature of 1043 K (Arale Brännvall 2024). Below that temperature, model the iron as a single domain, described by a one-electron Hamiltonian with spin–orbit coupling and an exchange field along a unit vector m. Assume that the lattice and the magnitude of this field keep the full cubic symmetry. Classify P and N in this model for the assumed directions [001], [111] and [110] of m.

Solution. Spin–orbit coupling makes the spin turn together with the spatial operation, and m transforms as an axial vector, m → (det R)Rm. The unitary symmetries form the group

U = {R in Oh : (det R)Rm = m}.

In three dimensions (det R)R is unchanged when R is replaced by −R. So U consists of the rotations of Oh about m and their negatives.

An operation that reverses m becomes a symmetry when combined with time reversal, and it then acts on k as −R. Since −R reverses m whenever R does, the unitary and antiunitary symmetries together act on k through

Q = {R in Oh : Rm = ±m}.

Both U and Q contain I for every m, and 2N ≡ 0. Hence d(N) = 0 for every direction of the magnetisation.

By Problem 8, the little co-group of P consists of those elements of U, or of Q, that have an even number of minus signs.

• m along [001]. From U there remain E, (−x, −y, z), (y, −x, −z) and (−y, x, −z), the group S4, with d = (3 − 1 − 1 − 1)/4 = 0. Adding operations cannot enlarge V, so Q gives d = 0 too.
• m along [111]. From U there remain the three cyclic permutations, C3, with d = (3 + 0 + 0)/3 = 1. Q adds the three exchanges of two coordinates, giving C3v and again d = 1. In both cases V is the [111] direction.
• m along [110]. U consists of E, (y, x, −z) and their negatives. There remain E and the mirror (−y, −x, z), so d = 2 and V is the plane perpendicular to m. Q adds (y, x, z) and (−x, −y, z), giving C2v with d = 1 and V along [001].

Bands numbered in order of energy are invariant under all of Q, so Problem 3 applies with this group. A model band that shows the allowed slopes is

h = Σ (m·n)² cos(πk·n),

summed over n = (1, 1, 1), (1, −1, −1), (−1, 1, −1) and (−1, −1, 1). It is periodic because g·n is even for every reciprocal lattice vector g. It is invariant under Q because Q permutes the vectors n up to sign and preserves (m·n)². Its gradient is

∇h = −π Σ (m·n)² sin(πk·n) n.

At N each k·n is an integer, and the gradient vanishes for every m. At P each sine equals −1, and with m = (m₁, m₂, m₃) the sum gives

∇h(P) = 8π (m₂m₃, m₃m₁, m₁m₂).

This is zero for m along [001], points along [111] for m along [111], and points along [001] for m along [110], in agreement with the three fixed subspaces found from Q.

For the space group of bcc iron, P and N are both symmetry points. In the magnetised model, with the antiunitary operations counted, N remains a symmetry point for every m. P remains one for m along [001], and it lies on a symmetry line for m along [111] or [110].